# Substrate Thermal Conductivity from the Three-Omega Slope of a Narrow Heater

**Q:** You put a metal strip on a sheet of glass, pass an alternating current through it, and claim to learn the conductivity of the glass. What oscillates, and at what frequency?

**A:** The strip has width $2b$, length $L$ and resistance $R_0$, and carries a prescribed current $I=I_0\cos\omega t$. The Joule power is

$$I^2R_0=I_0^2R_0\cos^2\omega t=P(1+\cos2\omega t),\qquad P=\tfrac12I_0^2R_0=I_{\rm rms}^2R_0 .$$

The constant part gives a mean temperature rise, which settles to a steady value once the heat reaches a sink or spreads beyond the length of the strip (for an infinitely long strip on an infinitely deep substrate it would keep growing as $\ln t$). The other part makes the strip temperature oscillate at $2\omega$. I write this oscillation, averaged over the strip, as $\mathrm{Re}[\theta e^{2i\omega t}]$. A real positive $\theta$ is in phase with the power.

The substrate is isotropic, with conductivity $k$, heat capacity per volume $C$ and diffusivity $D=k/C$. For now it is infinitely deep, the strip is long and stores no heat, the power enters uniformly over its width, and no heat leaves the top surface.

**Q:** Start with something simpler than a strip. What does a single heated line do?

**A:** Release energy $E$ per unit length on a line in an unbounded solid. After time $s$ the temperature rise is $E\,e^{-r^2/4Ds}/(4\pi DCs)$, whose integral over the plane is $E/C$, as energy conservation demands. If the line lies on an insulated surface, all the heat goes into one half, so the rise doubles. With $DC=k$ it is $E\,e^{-r^2/4Ds}/(2\pi ks)$.

A line power $(P/L)e^{2i\omega t}$ is a succession of such releases. Summing over their ages $s$ and removing $e^{2i\omega t}$ gives

$$\theta_{\rm line}(r)=\frac{P}{2\pi Lk}\int_0^\infty\frac{ds}{s}\,e^{-Dq^2s-r^2/4Ds},\qquad q^2=\frac{2i\omega}{D}.$$

Take $q$ real and positive first and set $s=(r/2Dq)e^{v}$. The two exponents become $(qr/2)e^{v}$ and $(qr/2)e^{-v}$, and $ds/s=dv$, so the integral is

$$\int_{-\infty}^{\infty}e^{-qr\cosh v}dv=2K_0(qr).$$

This is the integral form of the modified Bessel function $K_0$. Both sides are analytic in $q$ while $\mathrm{Re}\,q^2>0$, and continuity carries the equality to the required $q=\sqrt{2\omega/D}\,e^{i\pi/4}$. Hence

$$\theta_{\rm line}(r)=\frac{P}{\pi Lk}K_0(qr).$$

The length $1/|q|=\sqrt{D/2\omega}$ is the penetration depth of the thermal oscillation.

**Q:** That diverges at $r=0$, where your heater is.

**A:** The finite width removes the divergence. The measured resistance responds, to first order in the temperature change, to the average over the strip. So we average $K_0(q|x-x'|)$ over source points $x'$ and observation points $x$, both uniform over the width $2b$. Their separation is $2bu$ with $0<u<1$, and its probability density is $2(1-u)$, since the room left for a pair shrinks linearly with separation. Therefore

$$\theta=\frac{P}{\pi Lk}J,\qquad J=\int_0^12(1-u)K_0(2qbu)\,du .$$

**Q:** Where does a logarithm come from?

**A:** From $K_0$ at small argument. In its integral form put $w=(z/2)e^{v}$. The halves $v>0$ and $v<0$ contribute equally, so

$$K_0(z)=\int_{z/2}^{\infty}\frac{dw}{w}e^{-w-z^2/4w}.$$

Replacing $e^{-z^2/4w}$ by 1 makes an error that vanishes with $z$. Integration by parts then gives

$$\int_{z/2}^{\infty}\frac{e^{-w}}{w}dw=-e^{-z/2}\ln\frac z2+\int_{z/2}^{\infty}e^{-w}\ln w\,dw\;\to\;-\ln\frac z2-\gamma,$$

because $\int_0^\infty e^{-w}\ln w\,dw=-\gamma$, with $\gamma$ Euler's constant. With $z=2qbu$,

$$J\simeq-\ln(qb)-\gamma-\int_0^12(1-u)\ln u\,du .$$

Since $\int_0^1\ln u\,du=-1$ and $\int_0^1u\ln u\,du=-\frac14$, the last integral is $2(-1+\frac14)=-\frac32$. Also $\ln q=\frac12\ln(2\omega/D)+i\pi/4$. For $|q|b\ll1$,

$$\theta\simeq\frac{P}{\pi Lk}\left[\frac12\ln\frac{D}{b^2}-\frac12\ln2\omega+\frac32-\gamma-\frac{i\pi}{4}\right].$$

The in-phase part falls linearly with $\ln\omega$:

$$\frac{d\,\mathrm{Re}\,\theta}{d\ln\omega}=-\frac{P}{2\pi Lk}.$$

The width and the heat capacity appear in the intercept but not in the slope. The out-of-phase part is the constant $-P/(4Lk)$.

**Q:** I follow the algebra, but why should the slope know about $k$ alone?

**A:** Between the distances $b$ and $1/|q|$ the heat flows outward almost as in a steady state, through half-cylinders of area $\pi rL$. Fourier's law gives $dT/dr=-P/(\pi Lkr)$, so the drop between two radii is $(P/\pi Lk)\ln(r_2/r_1)$. Raising the frequency pulls the outer radius in as $\omega^{-1/2}$, which supplies the factor $\frac12$. The heat capacity sets where that radius lies, but not how much temperature is lost when it shrinks by a given ratio.

**Q:** "Linear for small $|q|b$" is vague. How quickly does the line bend?

**A:** We need the next term of $K_0$. Let $\ell=\ln(z/2)+\gamma$ and try $K_0=-\ell+z^2(A\ell+B)$ in Bessel's equation $\frac1z(zK_0')'=K_0$. The operator on the left turns $\ell$ into 0, $z^2\ell$ into $4\ell+4$, and $z^2$ into 4. Matching to the leading right-hand side $-\ell$ gives $A=-\frac14$ and $B=\frac14$, so the added term is $z^2(1-\ell)/4$. With $z=2qbu$ its strip average is

$$(qb)^2\int_0^12(1-u)u^2\,[1-\gamma-\ln(qb)-\ln u]\,du .$$

The integrals needed are $2(\frac13-\frac14)=\frac16$ and, with $\ln u$, $2(-\frac19+\frac1{16})=-\frac7{72}$. The correction is

$$\delta J=\frac{(qb)^2}{6}\left[\frac{19}{12}-\gamma-\ln(qb)\right].$$

Let $x=|q|b$. Then $(qb)^2=ix^2$ and $\ln(qb)=\ln x+i\pi/4$. The product $i\times(-i\pi/4)=\pi/4$ is the sole real contribution, so $\mathrm{Re}\,\delta J=\pi x^2/24$. Because $x^2\propto\omega$,

$$\frac{d\,\mathrm{Re}\,J}{d\ln\omega}=-\frac12+\frac{\pi x^2}{24}=-\frac12\left(1-\frac{\pi x^2}{12}\right).$$

The slope is too shallow by the fraction $\pi x^2/12$, and $k$ is read too high by the same fraction to this order. At $x=0.05$ the formula gives $6.545\times10^{-4}$; the exact derivative of the strip average gives $6.528\times10^{-4}$ (the $6.531\times10^{-4}$ in the output carries the error of a finite step in $\ln\omega$).

**Q:** And if I ignore the condition and measure at high frequency?

**A:** For $x\gg1$, $K_0$ has decayed before $u$ becomes appreciable, so $1-u$ may be replaced by 1 and the upper limit by infinity. From the integral form, $\int_0^\infty K_0(z)dz=\int_0^\infty dv/\cosh v=\pi/2$, hence

$$J\simeq\frac{2}{2qb}\,\frac{\pi}{2}=\frac{\pi}{2qb},\qquad\theta\simeq\frac{P}{2bLkq}.$$

Heat now goes straight down under the strip, and $\theta$ falls as $\omega^{-1/2}$ with a phase of $-45^\circ$. A straight line fitted against $\ln\omega$ no longer measures $k$.

**Q:** You don't measure $\theta$ with a thermometer. How does it appear in the voltage?

**A:** The resistance is $R_0(1+\alpha\Delta T)$. Its oscillating part, multiplied by the current, gives

$$I_0R_0\alpha\cos\omega t\,\mathrm{Re}[\theta e^{2i\omega t}]=\tfrac12I_0R_0\alpha\,\mathrm{Re}[\theta e^{3i\omega t}+\theta e^{i\omega t}].$$

The first term is the three-omega signal. If $V_1=I_{\rm rms}R_0$, its complex rms amplitude is $\frac12V_1\alpha\theta$. Let $V_3$ denote the real part. With $P=V_1^2/R_0$, two frequencies $f_1<f_2$ of the current give

$$V_3(f_1)-V_3(f_2)=\frac{V_1\alpha}{2}\,\frac{V_1^2}{R_0}\,\frac{\ln(f_2/f_1)}{2\pi Lk},$$

and so

$$k=\frac{\alpha V_1^3\ln(f_2/f_1)}{4\pi LR_0\,[V_3(f_1)-V_3(f_2)]}.$$

Two conventions matter. With peak voltages $P=V_1^2/(2R_0)$, and $4\pi$ becomes $8\pi$. With a current $I_0\sin\omega t$ the power is $P(1-\cos2\omega t)$, and the in-phase signal appears with a minus sign relative to $\sin3\omega t$.

**Q:** Show me numbers for a substrate that someone would use.

**A:** Take display glass of the kind placed under amorphous-oxide transistors. Rough typical values are $k=1.1$ W/(m K), $C=1.9$ J/(cm³ K) and thickness 0.7 mm, so $D=0.579$ mm²/s. The heater is 10 µm wide and 5 mm long, with $R_0=150$ Ω and $\alpha=0.003$ /K. At 6 mA rms,

$$V_1=0.9\ \text{V},\qquad P=(0.006)^2\times150=5.4\ \text{mW},\qquad\frac{P}{\pi Lk}=0.3125\ \text{K}.$$

At 3 Hz the penetration depth is 123.9 µm and $x=0.0403$; at 30 Hz they are 39.2 µm and 0.1276. Both depths lie well between the half-width of 5 µm and the thickness. The logarithmic law at 3 Hz gives

$$\mathrm{Re}\,\theta=0.3125\,(0.9228-\ln0.0403)=1.292\ \text{K},$$

and a fall of $0.3125\times\frac12\ln10=0.360$ K per decade. The full strip average gives 1.2917 K at 3 Hz and 0.9325 K at 30 Hz, a fall of 0.359 K. The corresponding $V_3$ values are 1.7438 mV and 1.2589 mV, so

$$k=\frac{0.003\times0.9^3\times\ln10}{4\pi\times0.005\times150\times0.4849\times10^{-3}}=1.102\ \text{W/(m K)}.$$

A fit to seven frequencies gives the same rounded value, 0.16 % above the input. That excess is the finite-width bending, which locally reaches $\pi(0.1276)^2/12=0.4\,\%$ at 30 Hz.

**Q:** You made those voltages from the same formula. Is there evidence that doesn't pass through $K_0$?

**A:** The two-dimensional heat equation was also solved on a grid, for the same strip and glass at 3 and 30 Hz. Its slope gives 1.101 W/(m K); the last digit depends on the mesh, and finer grids move the value by about 0.0005 toward the 1.102 found above. The other checks use a second method, a sum over spatial waves of the surface heat flux, which is set out in the next answer and also makes no use of $K_0$. There, halving the width at fixed $C$, or raising $C$ by half at fixed width, gives 1.100 and 1.103 W/(m K), as the slope formula requires. The failure is also visible: the same fit between 3 and 30 kHz, where $x$ starts at 1.276, returns 2.24 W/(m K), about twice the true value.

**Q:** In my samples an oxide film lies between heater and glass. Surely its thermal resistance spoils the result.

**A:** A thin film of modest conductivity, like the one worked out below, tilts the line very little. Unless its conductivity is close to that of the glass, its main effect is to shift the line. Decompose the surface heat flux into waves $e^{i\lambda x}$. In the glass each decays with depth as $e^{-gz}$, where $g^2=\lambda^2+q^2$, so the surface temperature per unit flux is $Z=1/(kg)$. The uniform strip flux and the average over the strip each contribute a factor $\sin(\lambda b)/(\lambda b)$:

$$\theta=\frac{P}{\pi L}\int_0^\infty\frac{\sin^2\lambda b}{(\lambda b)^2}\,Z(\lambda)\,d\lambda .$$

A thin film of thickness $t$ and conductivity $k_f$ does two things to a unit flux. It adds a temperature drop $t/k_f$. It also diverts the flux $k_fg_f^2tZ$ into sideways conduction and storage, where $g_f^2=\lambda^2+2i\omega C_f/k_f$ and $C_f$ is its heat capacity per volume. The diverted flux no longer heats the glass, so to first order in $t$

$$\Delta Z=\frac{t}{k_f}-k_fg_f^2tZ^2=t\left(\frac1{k_f}-\frac{k_f}{k^2}\frac{g_f^2}{g^2}\right).$$

Most of the weight lies at $\lambda\sim1/b\gg|q|$. If $\lambda$ also greatly exceeds the film's own thermal wavenumber, $g_f^2/g^2\simeq1$. Using $\int_0^\infty(\sin^2y/y^2)dy=\pi/2$,

$$\Delta\theta\simeq\frac{Pt}{2bL}\left(\frac1{k_f}-\frac{k_f}{k^2}\right),$$

which contains no frequency. A film identical to the glass gives zero, as it must, since it merely makes a deep substrate deeper.

For 100 nm with $k_f=1.4$ W/(m K), rough for amorphous InGaZnO, the formula gives $-4.8$ mK and the full layered calculation $-4.6$ mK at 3 Hz. The sign is negative because this film spreads heat better than the glass. The slope-derived $k$ changes by $-0.03\,\%$. These figures are for a continuous film with no interface resistance. A film present only under the strip gives a positive shift instead. Its series drop alone is $Pt/(2bLk_f)=7.7$ mK, but under uniform flux sideways conduction within the film lowers the net shift to about $+4.5$ mK, while under a nearly isothermal metal strip it is about $+11$ mK. For the continuous film under uniform flux, an added interface resistance of $5\times10^{-8}$ m² K/W just reverses the sign; under a nearly isothermal strip it does so when it lies between metal and film, but not when it lies between film and glass. A much more conductive film does tilt the line: 100 nm with $k_f=30$ W/(m K) raises the reading by 4 %. I assume that the film is electrically insulated from the heater; a current leaking into the semiconductor would invalidate the voltage analysis.

**Q:** Does the air above the strip matter, being such a poor conductor?

**A:** Glass is a poor conductor too. Air and glass share the surface temperature and divide the flux, so $1/Z=kg+k_ag_a$, with subscript $a$ for air. Set $\lambda=|q|v$. Then $1/Z=|q|F(v)$, where $F$ does not depend on frequency and tends to $(k+k_a)v$ at large $v$. The integral over $v$ is cut off near $v\sim1/x$ by the strip width, so it equals $\ln(1/x)/(k+k_a)$ plus a constant. The slope therefore measures $k+k_a$. With $k_a=0.026$ W/(m K) the reading rises by 2.4 %. A vacuum removes this error, leaving radiation, which for a black surface at 300 K adds 0.05 %.

**Q:** Your strip also has ends.

**A:** A point source on the surface gives a temperature proportional to $e^{-qs}/(2\pi ks)$ at distance $s$. Near an end, the sources beyond it are missing. Averaged over the heater, with two ends and $L\gg1/|q|$, the deficit is

$$\frac{P}{L}\,\frac{1}{2\pi k}\,\frac2L\int_0^\infty dy\int_y^\infty\frac{e^{-qs}}{s}ds=\frac{P}{\pi kL^2}\int_0^\infty e^{-qs}ds=\frac{P}{\pi Lk}\,\frac1{qL}.$$

Exchanging the order of integration supplied a factor $s$, which cancelled the $1/s$. The loss is larger at low frequency, so it flattens the line and raises the reading, here by 1.0 %. Voltage taps placed several penetration depths inside the heated length suppress it, because the missing sources then act through $e^{-qs}$ at large $s$.

**Q:** One more circularity: the resistance changes with temperature, so the heating changes as well.

**A:** At fixed current the power is $P(1+\cos2\omega t)(1+\alpha T_0+\alpha\,\mathrm{Re}[\theta e^{2i\omega t}])$, where $T_0$ is the steady rise. Its amplitude at $2\omega$ is $P(1+\alpha T_0+\alpha\theta)$. Its amplitude at $4\omega$ is $\frac12P\alpha\theta$, which produces a temperature $\frac12\alpha\theta\theta'$, with $\theta'$ the response at twice the frequency. That temperature also mixes with the current into the third harmonic. To first order in $\alpha$, $\theta$ in the signal is replaced by

$$\theta\left(1+\alpha T_0+\alpha\theta+\tfrac12\alpha\theta'\right).$$

The real parts of $\theta$ and $\theta'$ have the same slope and their imaginary parts are nearly constant. Differentiating, the slope grows by the fraction $\alpha[T_0+2\theta+\frac12(\theta+\theta')]$, with real parts understood. Near 9.5 Hz, $\theta=1.11$ K and $\theta'=1.11-0.36\log_{10}2=1.00$ K, while $T_0=1.89$ K, feedback included, for an infinitely long heater and a back face held at fixed temperature (the ends of the 5 mm heater lower it by about 2 %). The result is $0.003\times5.17=1.6\,\%$. Iterating the full waveform gives a $k$ that is 1.5 % low when $V_1$ is taken as $I_{\rm rms}R_0$ with the cold $R_0$. The measured fundamental is larger, $I_{\rm rms}R_0[1+\alpha(T_0+\frac12\theta)]$, here by 0.7 %. Putting that measured $V_1$ into the formula with the cold $R_0$ raises $V_1^3$ by 2.2 % and leaves $k$ about 0.6 % high, so the sign of this error depends on which voltage is used. The error scales with $I^2$, so a lower current reduces it, at the price of a signal that falls as $I^3$.

**Q:** Then how far should I trust 1.10 W/(m K) for a real sheet?

**A:** Bare-strip theory applied in air is the weakest point. Taken together, finite width, the heat-sunk back face, the film, the metal's heat capacity, air, radiation and the ends raise the reading by 3.5 % above the input; feedback is not in that figure, and acts the other way when $V_1=I_{\rm rms}R_0$ with the cold $R_0$ is used. The back face alone contributes $-0.008\,\%$ and the heat capacity of the metal, taken as 100 nm thick with 2.4 J/(cm³ K), $-0.09\,\%$. All these figures assume a uniform flux. A strip of 0.3 Ω per square has, by the Wiedemann–Franz law, a sheet thermal conductance about four times $kb$, so it is nearly isothermal across its width. That lowers the constant $\frac32-\gamma=0.92$ toward $\ln4-\gamma=0.81$ (about 1.26 K at 3 Hz), raises the bending toward $\pi x^2/8$ (an excess of 0.23 % rather than 0.16 %) and makes the film shift about $-6$ mK. The leading slope $-P/(2\pi Lk)$ is unchanged. In vacuum, with inset taps and a small current, the largest of these errors are removed or reduced.

Calibration remains: $k$ is proportional to $\alpha$, so a 1 % error in $\alpha$ is a 1 % error in $k$. The signal is also small, between 0.1 and 0.2 % of $V_1$, so the fundamental has to be rejected well. For another substrate the frequencies must move: a fixed penetration depth requires $f\propto D$, and the window $b\ll1/|q|\ll$ thickness has to be checked afresh. The remaining values are in the numerical output below.

## Calculated quantities

```
substrate k (input): 1.1 W/(m K)
substrate C (input): 1.9 J/(cm3 K)
substrate thickness: 0.7 mm
diffusivity D: 0.5789 mm2/s
heater width 2b: 10 um
heater length L: 5 mm
resistance R0: 150 ohm
temperature coefficient alpha: 0.003 1/K
rms current: 6 mA
rms voltage V1: 0.9 V
power amplitude P: 5.4 mW
P/(pi L k): 0.3125 K
constant 3/2 - gamma: 0.92278
f = 3 Hz: 1/|q| = 123.9 um, x = 0.0403
f = 30 Hz: 1/|q| = 39.2 um, x = 0.1276
f = 3.000 Hz: theta in 1.2917 K, out -0.2451 K, V3 in 1.7438 mV
f = 9.487 Hz: theta in 1.1120 K, out -0.2445 K, V3 in 1.5012 mV
f = 30.000 Hz: theta in 0.9325 K, out -0.2429 K, V3 in 1.2589 mV
log-law in-phase theta at 3 Hz: 1.2917 K
log-law out-of-phase theta: -0.2455 K
log-law theta drop per decade: 0.3598 K
k from V3 at 3 and 30 Hz: 1.1018 W/(m K)
k from 7-point fit: 1.1017 W/(m K)
k from grid heat equation: 1.1014 W/(m K)
k, half the heater width: 1.1004 W/(m K)
k, 1.5 times C: 1.1026 W/(m K)
k wrongly read at 3-30 kHz: 2.236 W/(m K)
x at 3 kHz: 1.276
slope loss at x = 0.05: 6.531e-04, pi x^2/12 = 6.545e-04
film thickness: 100 nm
film k: 1.4 W/(m K)
film shift at 3 Hz: -4.64 mK
film shift, thin formula: -4.782 mK
steady temperature rise: 1.886 K
air k: 0.026 W/(m K)
radiation coefficient: 6.124 W/(m2 K)
k change, finite width (against input): +0.158 %
k change, heat-sunk back face: -0.008 %
k change, oxide film: -0.033 %
k change, metal heat capacity: -0.088 %
k change, air above: +2.360 %
k change, radiation: +0.045 %
k change, finite length: +1.041 %
k change, feedback, cold R0 used: -1.538 %
k change, all but feedback (against input): +3.526 %
```
